# Multilayer Thermal Impedance by a Tanh Recursion Without Matrix Overflow: verification in Python

```python
"""Surface thermal impedance of a layered stack by a bottom-up tanh recursion.

Result under test: starting from Z = 0 at an isothermal sink, repeat
    Z <- Z + R                          (contact below the layer)
    Z <- (Z + t/Y) / (1 + Y Z t)        (layer), t = tanh(q d), Y = kz q,
    q = sqrt((kr k^2 + i w C)/kz).
This gives Z = temperature / downward flux at the surface. It stays finite
where the direct product of transfer matrices overflows.
d thickness, kr and kz in-plane and cross-plane conductivity, C volumetric
heat capacity, R contact resistance, k in-plane wavenumber, w angular
frequency, time factor exp(i w t). All internal quantities are in SI units.
A stack is a list, top first, of tuples (d, kr, kz, C, R).
"""
import numpy as np
import mpmath as mp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

mp.mp.dps = 40
np.seterr(all="ignore")      # overflow is the subject here, and is tested


def layer_constants(layer, k, w):
    d, kr, kz, C, R = layer
    q = np.sqrt((kr * k**2 + 1j * w * C) / kz)
    return q * d, kz * q


def layer_step(Z_below, qd, Y):
    t = np.tanh(qd)
    return (Z_below + t / Y) / (1 + Y * Z_below * t)


def impedance(stack, k, w, trace=None):
    Z = np.zeros_like(np.asarray(k, dtype=complex))
    for layer in reversed(stack):
        Z_below = Z + layer[4]
        qd, Y = layer_constants(layer, k, w)
        Z = layer_step(Z_below, qd, Y)
        if trace is not None:
            trace.append((qd, np.tanh(qd), Z_below, Z))
    return Z


def matrix_product(stack, k, w, scaled=False):
    """Direct product in double precision; scaled=True drops exp(q d)."""
    one = np.ones_like(np.asarray(k, dtype=complex))
    a, b, c, d = one, 0 * one, 0 * one, one
    for layer in stack:
        qd, Y = layer_constants(layer, k, w)
        if scaled:
            decay = np.exp(-2 * qd)
            ch, sh = (1 + decay) / 2, (1 - decay) / 2
        else:
            ch, sh = np.cosh(qd), np.sinh(qd)
        a, b, c, d = (ch * a - sh / Y * c, ch * b - sh / Y * d,
                      ch * c - Y * sh * a, ch * d - Y * sh * b)
        a, b = a - layer[4] * c, b - layer[4] * d
    return -b / a


def precise_product(stack, k, w):
    """Same product with 40 digits and unlimited exponent range."""
    M = mp.eye(2)
    for layer in stack:
        d, kr, kz, C, R = [mp.mpf(float(x)) for x in layer]
        q = mp.sqrt((kr * mp.mpf(float(k))**2
                     + 1j * mp.mpf(float(w)) * C) / kz)
        ch, sh, Y = mp.cosh(q * d), mp.sinh(q * d), kz * q
        M = mp.matrix([[ch, -sh / Y], [-Y * sh, ch]]) * M
        M = mp.matrix([[1, -R], [0, 1]]) * M
    largest = max(abs(M[i, j]) for i in range(2) for j in range(2))
    return complex(-M[0, 1] / M[0, 0]), float(mp.log(largest))


def finite_volume(stack, k, w, source_cell=0):
    """Surface temperature per unit flux from a discretized heat equation."""
    widths, half, sink_term, contact = [], [], [], []
    for d, kr, kz, C, R in stack:
        if d > 1e-5:
            faces = d * np.expm1(9 * np.linspace(0, 1, 4001)) / np.expm1(9)
        else:
            faces = np.linspace(0, d, 801)
        h = np.diff(faces)
        r = np.zeros(len(h))
        r[-1] = R
        widths.append(h)
        half.append(h / (2 * kz))
        sink_term.append((kr * k**2 + 1j * w * C) * h)
        contact.append(r)
    half, sink_term = np.concatenate(half), np.concatenate(sink_term)
    link = 1 / (half + np.append(half[1:], 0) + np.concatenate(contact))
    n = len(half)
    band = np.zeros((3, n), dtype=complex)
    band[1] = sink_term + link
    band[1, 1:] += link[:-1]
    band[0, 1:] = -link[:-1]
    band[2, :-1] = -link[:-1]
    rhs = np.zeros(n, dtype=complex)
    rhs[source_cell] = 1
    theta = solve_banded((1, 1), band, rhs)
    return theta[0] + (half[0] if source_cell == 0 else 0)


def buried_source(stack, k, w, depth):
    """Surface temperature when the flux enters at a depth in layer 1."""
    d, kr, kz, C, R = stack[0]
    Z_low = impedance([(d - depth, kr, kz, C, R)] + stack[1:], k, w)
    qd, Y = layer_constants((depth, kr, kz, C, 0.0), k, w)
    return 1 / ((Y * np.tanh(qd) + 1 / Z_low) * np.cosh(qd))


def quadrature(w_pump, w_probe, n=600):
    """Nodes k and weights for the Gaussian-averaged response."""
    W2 = w_pump**2 + w_probe**2
    x, g = np.polynomial.legendre.leggauss(n)
    top = np.log(np.sqrt(320 / W2))          # lower end: k = 1 per metre
    k = np.exp(top * (x + 1) / 2)
    return k, g * top / 2 * k**2 * np.exp(-k**2 * W2 / 8) / (2 * np.pi)


def relative(x, reference):
    return np.abs(x - reference) / np.abs(reference)


# ---------------- example: Al / SiO2 / Si wafer on a chuck ----------------
names = ["Al", "SiO2", "Si"]
stack = [(100e-9, 150.0, 150.0, 2.4e6, 1e-8),
         (300e-9, 1.35, 1.35, 1.6e6, 1e-8),
         (775e-6, 145.0, 145.0, 1.65e6, 1e-4)]
spot = 3e-6
f_main = 1e6
w_main = 2 * np.pi * f_main
k_low, k_high = 3e5, 2e6

# ---------------- test: discretized heat equation ----------------
fv_error = 0.0
for k, f in [(0.0, 1e4), (k_low, 1e6), (k_high, 1e7)]:
    w = 2 * np.pi * f
    fv_error = max(fv_error, relative(impedance(stack, k, w),
                                      finite_volume(stack, k, w)))
assert fv_error < 2e-5       # second-order discretization error
cell = 80
depth_cell = (cell + 0.5) * stack[0][0] / 800
assert relative(buried_source(stack, k_high, w_main, depth_cell),
                finite_volume(stack, k_high, w_main, cell)) < 2e-5

# ---------------- test: random anisotropic stacks ----------------
rng = np.random.default_rng(7)
n_safe = n_over = 0
recursion_error = direct_error = 0.0
for _ in range(80):
    trial = [(10**rng.uniform(-8, -3), 10**rng.uniform(-0.5, 2.5),
              10**rng.uniform(-0.5, 2.5), rng.uniform(1e6, 3e6),
              10**rng.uniform(-9, -7)) for _ in range(5)]
    k, w = 10**rng.uniform(4, 6.5), 2 * np.pi * 10**rng.uniform(4, 8)
    Z_ref, log_max = precise_product(trial, k, w)
    Z = impedance(trial, k, w)
    assert Z.real > 0 and Z.imag < 0
    recursion_error = max(recursion_error, relative(Z, Z_ref))
    assert relative(matrix_product(trial, k, w, True), Z_ref) < 1e-9
    err = relative(matrix_product(trial, k, w), Z_ref)
    if log_max < 690:
        n_safe += 1
        direct_error = max(direct_error, err)
    elif log_max > 711:
        n_over += 1
        assert not err < 1e-6          # also true for nan
assert recursion_error < 1e-11 and direct_error < 1e-9
assert n_safe > 5 and n_over > 5

# ---------------- test: splitting a layer changes nothing ----------------
si = stack[2]
parts = [0.1, 0.35, 0.05, 0.5]
split = stack[:2] + [(p * si[0],) + si[1:4] + (0.0,) for p in parts[:-1]]
split.append((parts[-1] * si[0],) + si[1:])
for k in (1e3, k_low, k_high):
    assert relative(impedance(split, k, w_main),
                    impedance(stack, k, w_main)) < 1e-11
halves = stack[:2] + [(si[0] / 2,) + si[1:4] + (0.0,),
                      (si[0] / 2,) + si[1:]]
qd_half = layer_constants(halves[2], 1.2e6, w_main)[0]
assert np.isfinite(np.cosh(qd_half))   # each half alone is harmless
assert not relative(matrix_product(halves, 1.2e6, w_main),
                    impedance(halves, 1.2e6, w_main)) < 1e-6
qd_big = layer_constants(si, k_high, w_main)[0]
assert np.isfinite(np.tanh(qd_big))
assert not np.isfinite(np.sinh(qd_big) / np.cosh(qd_big))

# ---------------- test: bound on |tanh| for phase of q in 0..45 deg -------
u_max = brentq(lambda u: np.tan(u) + np.tanh(u), 1.7, 3.0)
bound = np.sqrt((np.cosh(u_max) - np.cos(u_max))
                / (np.cosh(u_max) + np.cos(u_max)))
re_part = np.linspace(0.001, 6, 6000)[:, None]
slope = np.linspace(0, 1, 51)[None, :]
assert abs(np.abs(np.tanh(re_part * (1 + 1j * slope))).max() - bound) < 1e-6

# ---------------- test: energy identity and damping in one layer ----------
layer = (2e-6, 3.0, 1.4, 1.6e6, 0.0)
k, w, Zb = 8e5, 2 * np.pi * 2e5, 3e-7 - 1e-7j
qd, Y = layer_constants(layer, k, w)
Zt = layer_step(Zb, qd, Y)
x, g = np.polynomial.legendre.leggauss(80)
z = (x + 1) / 2
theta = Zt * np.cosh(qd * z) - np.sinh(qd * z) / Y
flux = np.cosh(qd * z) - Y * Zt * np.sinh(qd * z)
flux_b = np.cosh(qd) - Y * Zt * np.sinh(qd)
density = (np.abs(flux)**2 / layer[2]
           + (layer[1] * k**2 + 1j * w * layer[3]) * np.abs(theta)**2)
stored = np.sum(g * density) * layer[0] / 2
assert relative(np.conj(Zb) * abs(flux_b)**2 + stored, np.conj(Zt)) < 1e-9
step = 1e-4 * abs(Zb)
slope_fd = (layer_step(Zb + step, qd, Y)
            - layer_step(Zb - step, qd, Y)) / (2 * step)
assert relative(slope_fd, 1 / (np.cosh(qd) + Y * Zb * np.sinh(qd))**2) < 1e-5

# ---------------- test: Gaussian average against real space ---------------
nodes, weights = quadrature(spot, 1.5 * spot)
H_k = np.sum(weights * impedance([si], nodes, w_main))
sigma = np.sqrt(spot**2 + (1.5 * spot)**2) / 2
x, g = np.polynomial.legendre.leggauss(300)
r = 6 * sigma * (x + 1)
q_si = np.sqrt(1j * w_main * si[3] / si[2])
H_r = np.sum(g * 6 * sigma * np.exp(-r**2 / (2 * sigma**2) - q_si * r)
             / sigma**2) / (2 * np.pi * si[2])
assert relative(H_k, H_r) < 1e-8


# ---------------- overflow point of the direct product --------------------
def direct_works(k):
    return bool(relative(matrix_product(stack, k, w_main),
                         impedance(stack, k, w_main)) < 1e-6)


lo, hi = k_low, k_high
assert direct_works(lo) and not direct_works(hi)
for _ in range(50):
    mid = (lo + hi) / 2
    lo, hi = (mid, hi) if direct_works(mid) else (lo, mid)
log_element = precise_product(stack, lo, w_main)[1]
log_double = np.log(np.finfo(float).max)
assert abs(log_element - log_double) < 1.0   # phase of complex elements
exponent_sum = sum(layer_constants(s, lo, w_main)[0].real for s in stack)

# ---------------- probe-averaged response ----------------
nodes, weights = quadrature(spot, spot)
fine_nodes, fine_weights = quadrature(spot, spot, 900)


def response(some_stack, w):
    return np.sum(weights * impedance(some_stack, nodes, w))


H = response(stack, w_main)
assert relative(np.sum(fine_weights * impedance(stack, fine_nodes, w_main)),
                H) < 1e-9
Z_nodes = impedance(stack, nodes, w_main)
Z_direct = matrix_product(stack, nodes, w_main)
failed = ~(relative(Z_direct, Z_nodes) < 1e-6)
H_direct = np.sum(weights * Z_direct)
H_dropped = np.sum(weights * np.where(failed, 0, Z_direct))
assert not np.isfinite(H_direct)
assert relative(H_dropped, H) > 0.01


def show(label, value, unit):
    print(f"{label}: {value} {unit}".rstrip())


def cplx(value, digits=3):
    return f"{value.real:.{digits}f}{value.imag:+.{digits}f}i"


def change(H_new):
    return (f"{100 * (abs(H_new / H) - 1):+.3f} %, "
            f"{np.degrees(np.angle(H_new / H)):+.3f} deg")


print("INPUT (rough typical values near 300 K)")
for name, (d, kr, kz, C, R) in zip(names, stack):
    print(f"{name}: d {d*1e9:.0f} nm, k {kz:g} W/(m K), "
          f"C {C/1e6:.2f} MJ/(m3 K), R below {R*1e9:g} m2K/GW")
show("pump and probe 1/e2 radius", f"{spot*1e6:.1f}", "um")
show("main frequency", f"{f_main/1e6:.1f}", "MHz")
print("RECURSION at k = %.1f /um, Z in m2K/GW" % (k_high / 1e6))
trace = []
Z_high = impedance(stack, k_high, w_main, trace)
for name, (qd, t, Zb, Zt) in zip(reversed(names), trace):
    print(f"{name}: qd {cplx(qd, 4)}, tanh {cplx(t, 5)}")
    print(f"   Z below {cplx(Zb*1e9)}, Z top {cplx(Zt*1e9)}")
Z_mp, log_high = precise_product(stack, k_high, w_main)
assert relative(Z_high, Z_mp) < 1e-11
show("40-digit product Z", cplx(Z_mp * 1e9), "m2K/GW")
show("ln of its largest element (SI)", f"{log_high:.1f}", "")
show("double-precision product Z", matrix_product(stack, k_high, w_main), "")
print("CHECK at k = %.1f /um, Z in m2K/GW" % (k_low / 1e6))
Z_low = impedance(stack, k_low, w_main)
show("recursion", cplx(Z_low * 1e9, 6), "")
show("direct product", cplx(matrix_product(stack, k_low, w_main) * 1e9, 6), "")
qd_si, Y_si = layer_constants(si, k_low, w_main)
damping = -2 * np.log10(abs(np.cosh(qd_si) + Y_si * si[4] * np.sinh(qd_si)))
show("log10 |dZtop/dZbelow| across Si", f"{damping:.1f}", "")
print("OVERFLOW of the direct product at the main frequency")
show("largest working k", f"{lo/1e6:.4f}", "/um")
show("sum of Re(qd) there", f"{exponent_sum:.2f}", "")
show("ln of largest element there (SI)", f"{log_element:.2f}", "")
show("ln of largest double", f"{log_double:.2f}", "")
print("ACCURACY")
show("recursion vs finite volumes, max rel. error", f"{fv_error:.1e}", "")
show("recursion vs 40 digits, max rel. error", f"{recursion_error:.1e}", "")
show("direct before overflow, max rel. error", f"{direct_error:.1e}", "")
show("random stacks safe / overflowing", f"{n_safe} / {n_over}", "")
show("largest |tanh(qd)| possible", f"{bound:.4f}", "")
show("   reached at Re(qd) = Im(qd)", f"{u_max/2:.4f}", "")
print("CALCULATED PROBE-AVERAGED RESPONSE per absorbed power")
for f in (1e5, 1e6, 1e7):
    Hf = response(stack, 2 * np.pi * f)
    print(f"{f/1e6:.1f} MHz: {abs(Hf)/1e3:.4f} K/mW, "
          f"phase {np.degrees(np.angle(Hf)):.3f} deg")
show("failed nodes of direct product", f"{failed.sum()} of {len(nodes)}", "")
show("integral with direct product", H_direct, "")
show("failed nodes dropped", f"{abs(H_dropped)/1e3:.4f}", "K/mW")
show("   change against recursion", change(H_dropped), "")
print("NEGLECTED EFFECTS at the main frequency (amplitude, phase)")
penetration = np.sqrt(2 * si[2] / (w_main * si[3]))
show("penetration depth in Si", f"{penetration*1e6:.2f}", "um")
weak_si = stack[:2] + [(si[0], 0.7 * si[1], 0.7 * si[2]) + si[3:]]
show("Si conductivity cut by 30 %", change(response(weak_si, w_main)), "")
rise = response(stack, 0.0).real * 1e-3
show("probe-averaged steady rise at 1 mW absorbed", f"{rise:.2f}", "K")
ox = stack[1]
gain = 1 + 1e-3 * rise
warm = [stack[0], (ox[0], gain * ox[1], gain * ox[2]) + ox[3:], si]
show("oxide k up 0.1 % per K of rise", change(response(warm, w_main)), "")
H_deep = np.sum(weights * buried_source(stack, nodes, w_main, 10e-9))
show("heat released 10 nm deep in Al", change(H_deep), "")
al = stack[0]
thin_al = [(al[0], 0.8 * al[1]) + al[2:]] + stack[1:]
show("Al in-plane k lower by 20 %", change(response(thin_al, w_main)), "")
H_air = np.sum(weights * Z_nodes / (1 + 10.0 * Z_nodes))
show("surface loss 10 W/(m2 K), no air conduction, rel. change", f"{relative(H_air, H):.1e}", "")
print("no test failed")
```

Running it gives:

```
INPUT (rough typical values near 300 K)
Al: d 100 nm, k 150 W/(m K), C 2.40 MJ/(m3 K), R below 10 m2K/GW
SiO2: d 300 nm, k 1.35 W/(m K), C 1.60 MJ/(m3 K), R below 10 m2K/GW
Si: d 775000 nm, k 145 W/(m K), C 1.65 MJ/(m3 K), R below 100000 m2K/GW
pump and probe 1/e2 radius: 3.0 um
main frequency: 1.0 MHz
RECURSION at k = 2.0 /um, Z in m2K/GW
Si: qd 1550.0619+13.8522i, tanh 1.00000+0.00000i
   Z below 100000.000+0.000i, Z top 3.448-0.031i
SiO2: qd 0.7486+0.4476i, tanh 0.71429+0.26261i
   Z below 13.448-0.031i, Z top 197.687-41.131i
Al: qd 0.2000+0.0025i, tanh 0.19739+0.00242i
   Z below 207.687-41.131i, Z top 15.689-0.577i
40-digit product Z: 15.689-0.577i m2K/GW
ln of its largest element (SI): 1571.7
double-precision product Z: (nan+nanj)
CHECK at k = 0.3 /um, Z in m2K/GW
recursion: 151.847140-75.789399i
direct product: 151.847140-75.789399i
log10 |dZtop/dZbelow| across Si: -222.3
OVERFLOW of the direct product at the main frequency
largest working k: 0.8899 /um
sum of Re(qd) there: 691.08
ln of largest element there (SI): 709.78
ln of largest double: 709.78
ACCURACY
recursion vs finite volumes, max rel. error: 1.8e-07
recursion vs 40 digits, max rel. error: 4.3e-16
direct before overflow, max rel. error: 6.3e-16
random stacks safe / overflowing: 48 / 32
largest |tanh(qd)| possible: 1.1430
   reached at Re(qd) = Im(qd): 1.1825
CALCULATED PROBE-AVERAGED RESPONSE per absorbed power
0.1 MHz: 4.5737 K/mW, phase -3.004 deg
1.0 MHz: 4.0273 K/mW, phase -21.099 deg
10.0 MHz: 1.3325 K/mW, phase -59.052 deg
failed nodes of direct product: 124 of 600
integral with direct product: (nan+nanj)
failed nodes dropped: 3.7587 K/mW
   change against recursion: -6.670 %, -1.038 deg
NEGLECTED EFFECTS at the main frequency (amplitude, phase)
penetration depth in Si: 5.29 um
Si conductivity cut by 30 %: +0.251 %, -0.549 deg
probe-averaged steady rise at 1 mW absorbed: 4.65 K
oxide k up 0.1 % per K of rise: -0.190 %, +0.046 deg
heat released 10 nm deep in Al: -0.053 %, -0.012 deg
Al in-plane k lower by 20 %: +8.161 %, -0.956 deg
surface loss 10 W/(m2 K), no air conduction, rel. change: 1.3e-06
no test failed
```
